# Thermal stiffening of graphene's bending rigidity: a one-loop estimate: verification in Python

```python
"""Thermal stiffening of a free elastic sheet, applied to graphene.

Result under test: to first order in the two-dimensional Young modulus Y,
    kappa_R(q) = kappa + 3 kB T Y / (16 pi kappa q^2),
so the correction equals the bare rigidity kappa at
    q_star = sqrt(3 kB T Y / (16 pi kappa^2)), wavelength 2 pi / q_star.
q: ripple wave number; T: temperature; kappa_R: renormalised rigidity.
The self-consistent screening approximation (SCSA) is solved as well, to
size the stiffening where the first-order result is no longer small.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

pi = np.pi

# ---------------------------------------------------------------------
# Elastic energy from the Lame constants, in-plane displacements relaxed.
# Periodic box of side 2 pi, so wave numbers are integers.
# ---------------------------------------------------------------------
M = 24
box_area = (2 * pi) ** 2
freq = np.fft.fftfreq(M, 1 / M)
KX, KY = np.meshgrid(freq, freq, indexing="ij")
X, Z = np.meshgrid(*(2 * [2 * pi * np.arange(M) / M]), indexing="ij")
nonzero = (KX ** 2 + KY ** 2) > 0
kvec = np.stack([KX[nonzero], KY[nonzero]], axis=1)
kk = kvec[:, :, None] * kvec[:, None, :]
k_squared = np.sum(kvec ** 2, axis=1)


def relaxed_energy(height, mu, lam):
    """Stretching energy of a height profile after in-plane relaxation."""
    hk = np.fft.fft2(height)
    slope = [np.fft.ifft2(1j * K * hk).real for K in (KX, KY)]
    A = np.empty((len(kvec), 2, 2), dtype=complex)
    for i in range(2):
        for j in range(2):
            product = np.fft.fft2(0.5 * slope[i] * slope[j]) / M ** 2
            A[:, i, j] = product[nonzero]
    trace = A[:, 0, 0] + A[:, 1, 1]
    force = -(2 * mu * np.einsum("ni,nij->nj", kvec, A)
              + lam * trace[:, None] * kvec)
    matrix = mu * k_squared[:, None, None] * np.eye(2) + (mu + lam) * kk
    w = np.linalg.solve(matrix, force[:, :, None])[:, :, 0]
    strain = A + 0.5 * (kvec[:, :, None] * w[:, None, :]
                        + w[:, :, None] * kvec[:, None, :])
    strain_trace = strain[:, 0, 0] + strain[:, 1, 1]
    return box_area * (mu * np.sum(np.abs(strain) ** 2)
                       + 0.5 * lam * np.sum(np.abs(strain_trace) ** 2))


def averaged_curvature(poisson, qn, nmax):
    """Rigidity shift from the energy itself, with Y = kappa = kB T = 1."""
    mu = 1 / (2 * (1 + poisson))
    lam = poisson / (1 - poisson ** 2)
    imposed = np.cos(qn[0] * X + qn[1] * Z)
    e_imposed = relaxed_energy(imposed, mu, lam)
    total = 0.0
    for a in range(0, nmax + 1):
        for b in range(-nmax, nmax + 1):
            if a == 0 and b <= 0:
                continue
            variance = 2 / (box_area * (a * a + b * b) ** 2)
            for wave in (np.cos, np.sin):
                mode = wave(a * X + b * Z)
                # coefficient of (imposed amplitude)^2 (mode amplitude)^2
                mixed = 0.5 * (relaxed_energy(imposed + mode, mu, lam)
                               + relaxed_energy(imposed - mode, mu, lam)
                               - 2 * e_imposed
                               - 2 * relaxed_energy(mode, mu, lam))
                total += variance * mixed
    return 4 * total / (box_area * (qn[0] ** 2 + qn[1] ** 2) ** 2)


def loop_sum(qn, nmax):
    """The same shift from the one-loop formula, as a sum over modes."""
    total = 0.0
    q2 = qn[0] ** 2 + qn[1] ** 2
    for a in range(-nmax, nmax + 1):
        for b in range(-nmax, nmax + 1):
            kx, ky = a - qn[0], b - qn[1]
            if (a == 0 and b == 0) or (kx == 0 and ky == 0):
                continue
            sine4 = (qn[0] * ky - qn[1] * kx) ** 4 / (
                q2 * (kx * kx + ky * ky)) ** 2
            total += sine4 / (a * a + b * b) ** 2
    return total / box_area


q_test = (2, 1)
shift_formula = loop_sum(q_test, 4)
shift_energy = [averaged_curvature(nu, q_test, 4) for nu in (0.17, -0.3)]
for value in shift_energy:
    assert abs(value / shift_formula - 1) < 1e-9

# ---------------------------------------------------------------------
# Loop integral in elliptic coordinates with foci at p = 0 and p = q.
# p1 = |p|/q and p2 = |p - q|/q; the area element is p1 p2 du dv.
# ---------------------------------------------------------------------
gu, wu = np.polynomial.legendre.leggauss(80)
gv, wv = np.polynomial.legendre.leggauss(24)
u_max = 30.0
u = (0.5 * u_max * (gu + 1))[:, None]
v = (0.5 * pi * (gv + 1))[None, :]
p1 = 0.5 * (np.cosh(u) + np.cos(v))
p2 = 0.5 * (np.cosh(u) - np.cos(v))
W = np.sinh(u) ** 2 * np.sin(v) ** 2 / (np.sinh(u) ** 2 + np.sin(v) ** 2)
node_weight = 2 * (0.5 * u_max * wu)[:, None] * (0.5 * pi * wv)[None, :]
loop_weight = node_weight * W ** 2 / (4 * pi ** 2 * p1 * p2)
coefficient = 3 / (16 * pi)
coefficient_numeric = loop_weight.sum()
assert abs(coefficient_numeric / coefficient - 1) < 1e-4

for r in (0.3, 0.8, 1.5, 4.0):
    angular = 2 * quad(lambda t: np.sin(t) ** 4
                       / (1 + r * r - 2 * r * np.cos(t)) ** 2, 0, pi)[0]
    assert abs(angular - 0.75 * pi / max(1, r) ** 4) < 1e-7


def loop_factor(spectrum_ratio, upper=np.inf):
    """Loop relative to its free classical value; argument is p/q."""
    low = quad(lambda x: x * spectrum_ratio(x), 0, 1)[0]
    high = quad(lambda x: spectrum_ratio(x) / x ** 3, 1, upper)[0]
    return low + high


for t in (0.3, 2.0):
    numeric = np.sum(loop_weight * p1 ** 2 / (p1 ** 2 + t)) / coefficient
    assert abs(numeric / loop_factor(lambda x: x * x / (x * x + t)) - 1) < 1e-3

# ---------------------------------------------------------------------
# SCSA, with q in units of q_star, rigidity and modulus in bare units.
# ---------------------------------------------------------------------
decades = np.concatenate([np.linspace(-10, -2, 33)[:-1],
                          np.linspace(-2, 2, 41)])
log_q = decades * np.log(10)
q_grid = np.exp(log_q)
log_p1 = log_q[:, None, None] + np.log(p1)[None, :, :]
below_grid = np.minimum(log_p1 - log_q[0], 0)


def at_p1(log_values):
    slope = (log_values[1] - log_values[0]) / (log_q[1] - log_q[0])
    return np.exp(np.interp(log_p1, log_q, log_values) + slope * below_grid)


def scsa_update(log_kappa):
    inverse_kappa = at_p1(-log_kappa)
    # reversing the v axis exchanges the two foci, that is p1 and p2
    pair = inverse_kappa * inverse_kappa[:, :, ::-1]
    inverse_Y = 1 + 8 * pi / 3 * np.einsum(
        "nuv,uv->n", pair, loop_weight) / q_grid ** 2
    log_Y = -np.log(inverse_Y)
    screened = inverse_kappa * at_p1(log_Y)[:, :, ::-1]
    kappa_new = 1 + 16 * pi / 3 * np.einsum(
        "nuv,uv->n", screened, loop_weight) / q_grid ** 2
    return np.log(kappa_new), log_Y


log_kappa = 0.4 * np.log(1 + q_grid ** -2.0)      # rough starting guess
for _ in range(40):
    log_kappa = scsa_update(log_kappa)[0]
for _ in range(6):                                # Newton iterations
    residual = scsa_update(log_kappa)[0] - log_kappa
    if np.max(np.abs(residual)) < 1e-10:
        break
    jacobian = np.empty((len(log_q), len(log_q)))
    for j in range(len(log_q)):
        moved = log_kappa.copy()
        moved[j] += 1e-6
        jacobian[:, j] = (scsa_update(moved)[0] - moved - residual) / 1e-6
    log_kappa = log_kappa - np.linalg.solve(jacobian, residual)
updated, log_Y = scsa_update(log_kappa)
assert np.max(np.abs(updated - log_kappa)) < 1e-7
assert np.all(np.diff(log_kappa) < 0)
eta_numeric = -(log_kappa[12] - log_kappa[8]) / (log_q[12] - log_q[8])
eta_known = 4 / (1 + np.sqrt(15))
assert abs(eta_numeric - eta_known) < 0.01
short_wave_limit = np.expm1(log_kappa[-1]) * q_grid[-1] ** 2
assert abs(short_wave_limit - 1) < 0.01           # one-loop limit recovered


def scsa_ratio(q_over_qstar):
    return np.exp(np.interp(np.log(q_over_qstar), log_q, log_kappa))


# ---------------------------------------------------------------------
# Graphene numbers (SI inside, engineering units when printed).
# ---------------------------------------------------------------------
Y = 340.0                      # N/m, given
kappa_eV = 1.4                 # eV, given
kappa = kappa_eV * const.e
T = 300.0
kT = const.k * T
q_star = np.sqrt(3 * kT * Y / (16 * pi * kappa ** 2))
wavelength_star = 2 * pi / q_star
assert 4.5e-9 < wavelength_star < 5.5e-9

lattice = 0.246e-9             # m, rough typical value
poisson = 0.17                 # rough typical value
cell_area = np.sqrt(3) / 2 * lattice ** 2
density = 2 * 12.011 * const.atomic_mass / cell_area
q_zone = np.sqrt(4 * pi / cell_area)
cutoff = q_zone / q_star
cutoff_loss = 1 - loop_factor(lambda x: 1.0, cutoff)
flexural = const.hbar * np.sqrt(kappa / density) * q_star ** 2
inplane = const.hbar * np.sqrt(Y / (1 - poisson ** 2) / density) * q_star
x_star = flexural / kT


def quantum_ratio(x):
    half = 0.5 * x_star * x * x
    return half / np.tanh(half) if half > 1e-8 else 1.0


quantum_change = (loop_factor(quantum_ratio, cutoff)
                  - loop_factor(lambda x: 1.0, cutoff))

strain = 1e-3                  # rough residual biaxial strain
tension = Y * strain / (1 - poisson)
tension_share = tension / (kappa * q_star ** 2)
tension_loop = loop_factor(lambda x: x * x / (x * x + tension_share))
strain_equal = kappa * q_star ** 2 * (1 - poisson) / Y

adhesion, gap = 0.1, 0.3e-9    # J/m^2 and m, rough
spring = 27 * adhesion / gap ** 2
spring_share = spring / (kappa * q_star ** 4)
substrate_loop = loop_factor(lambda x: x ** 4 / (x ** 4 + spring_share))

double_q = np.exp(np.interp(np.log(2), log_kappa[::-1], log_q[::-1]))
wavelength_double = wavelength_star / double_q
assert wavelength_double > wavelength_star
assert scsa_ratio(wavelength_star / 50e-9) > 2    # strong stiffening at 50 nm

print(f"Young modulus Y = {Y:.0f} N/m = {Y / const.e * 1e-18:.1f} eV/nm^2")
print(f"bare rigidity kappa = {kappa_eV:.2f} eV")
print(f"temperature = {T:.0f} K, kB T = {kT / const.e:.5f} eV")
print(f"grid test, loop sum (Y=kappa=kBT=1) = {shift_formula:.8f}")
print(f"grid test, energy, Poisson 0.17 = {shift_energy[0]:.8f}")
print(f"grid test, energy, Poisson -0.30 = {shift_energy[1]:.8f}")
print(f"loop coefficient 3/(16 pi) = {coefficient:.6f}")
print(f"loop coefficient by quadrature = {coefficient_numeric:.6f}")
print(f"q_star squared = {q_star ** 2 * 1e-18:.4f} nm^-2")
print(f"q_star = {q_star * 1e-9:.4f} nm^-1")
print(f"1/q_star = {1e9 / q_star:.3f} nm")
print(f"crossover wavelength 2 pi/q_star = {wavelength_star * 1e9:.2f} nm")
for wavelength in (2, 5, 10, 20, 50):
    ratio = wavelength_star * 1e9 / wavelength
    print(f"wavelength {wavelength} nm: kappa_R/kappa one-loop = "
          f"{1 + ratio ** -2:.2f}, SCSA = {scsa_ratio(ratio):.2f}")
print(f"SCSA kappa_R/kappa at q_star = {scsa_ratio(1.0):.2f}")
Y_at_star = np.exp(np.interp(0.0, log_q, log_Y))
print(f"SCSA Y_R/Y at q_star = {Y_at_star:.2f}")
print(f"SCSA rigidity doubled at wavelength = {wavelength_double * 1e9:.1f} nm")
print(f"SCSA exponent eta: solved = {eta_numeric:.4f}, "
      f"4/(1+sqrt 15) = {eta_known:.4f}")
print(f"SCSA (kappa_R/kappa - 1)(q/q_star)^2 at q = 100 q_star = "
      f"{short_wave_limit:.4f}")
print(f"lattice constant (rough) = {lattice * 1e9:.3f} nm")
print(f"Poisson ratio (rough) = {poisson:.2f}")
print(f"areal density = {density * 1e6:.3f} mg/m^2")
print(f"zone-radius cutoff = {q_zone * 1e-9:.1f} nm^-1")
print(f"loop lost to lattice cutoff at q_star = {100 * cutoff_loss:.2f} %")
print(f"flexural phonon energy at q_star = {flexural / const.e * 1e3:.2f} meV")
print(f"longitudinal phonon energy at q_star = "
      f"{inplane / const.e * 1e3:.1f} meV")
print(f"flexural energy / kB T = {x_star:.4f}")
print(f"longitudinal energy / kB T = {inplane / kT:.2f}")
print(f"quantum amplitude change of loop (estimate) = "
      f"{100 * quantum_change:.2f} %")
print(f"residual strain (rough) = {100 * strain:.2f} %, "
      f"tension = {tension:.3f} N/m")
print(f"tension/(kappa q_star^2) = {tension_share:.2f}")
print(f"loop at q_star with this strain / free = {tension_loop:.3f}")
print(f"strain where tension equals kappa q_star^2 = "
      f"{100 * strain_equal:.3f} %")
print(f"substrate adhesion (rough) = {adhesion:.2f} J/m^2, "
      f"gap (rough) = {gap * 1e9:.2f} nm")
print(f"substrate spring stiffness = {spring:.2e} N/m^3")
print(f"spring/(kappa q_star^4) = {spring_share:.1f}")
print(f"loop at q_star on substrate / free = {substrate_loop:.3f}")
print(f"crossover wavelength at 400 K = "
      f"{wavelength_star * np.sqrt(T / 400) * 1e9:.2f} nm")
print("all assertions hold")
```

It prints:

```
Young modulus Y = 340 N/m = 2122.1 eV/nm^2
bare rigidity kappa = 1.40 eV
temperature = 300 K, kB T = 0.02585 eV
grid test, loop sum (Y=kappa=kBT=1) = 0.00984207
grid test, energy, Poisson 0.17 = 0.00984207
grid test, energy, Poisson -0.30 = 0.00984207
loop coefficient 3/(16 pi) = 0.059683
loop coefficient by quadrature = 0.059683
q_star squared = 1.6705 nm^-2
q_star = 1.2925 nm^-1
1/q_star = 0.774 nm
crossover wavelength 2 pi/q_star = 4.86 nm
wavelength 2 nm: kappa_R/kappa one-loop = 1.17, SCSA = 1.13
wavelength 5 nm: kappa_R/kappa one-loop = 2.06, SCSA = 1.55
wavelength 10 nm: kappa_R/kappa one-loop = 5.23, SCSA = 2.34
wavelength 20 nm: kappa_R/kappa one-loop = 17.93, SCSA = 3.88
wavelength 50 nm: kappa_R/kappa one-loop = 106.79, SCSA = 8.02
SCSA kappa_R/kappa at q_star = 1.53
SCSA Y_R/Y at q_star = 0.82
SCSA rigidity doubled at wavelength = 7.9 nm
SCSA exponent eta: solved = 0.8209, 4/(1+sqrt 15) = 0.8209
SCSA (kappa_R/kappa - 1)(q/q_star)^2 at q = 100 q_star = 0.9993
lattice constant (rough) = 0.246 nm
Poisson ratio (rough) = 0.17
areal density = 0.761 mg/m^2
zone-radius cutoff = 15.5 nm^-1
loop lost to lattice cutoff at q_star = 0.35 %
flexural phonon energy at q_star = 0.60 meV
longitudinal phonon energy at q_star = 18.2 meV
flexural energy / kB T = 0.0231
longitudinal energy / kB T = 0.71
quantum amplitude change of loop (estimate) = 0.30 %
residual strain (rough) = 0.10 %, tension = 0.410 N/m
tension/(kappa q_star^2) = 1.09
loop at q_star with this strain / free = 0.483
strain where tension equals kappa q_star^2 = 0.091 %
substrate adhesion (rough) = 0.10 J/m^2, gap (rough) = 0.30 nm
substrate spring stiffness = 3.00e+19 N/m^3
spring/(kappa q_star^4) = 47.9
loop at q_star on substrate / free = 0.107
crossover wavelength at 400 K = 4.21 nm
all assertions hold
```
